\section*{Zone-centre valence levels of wurtzite GaN under biaxial strain, part 2}

Which valence state is highest at $\mathbf k=0$ in a gallium nitride film stretched in its plane? The $c$ axis, $z$, is normal to the film. Energies are electron energies, so holes collect at the highest level. In atomic units $\hbar=1$.

The states are orbitals $X$, $Y$, $Z$ with spin $\uparrow$ or $\downarrow$. Here $|{\pm1}\rangle=\mp(X\pm iY)/\sqrt2$, $|0\rangle=Z$, and $m=l+s$ adds the orbital label $l$ and spin projection $s$.

The in-plane strain is $e=\varepsilon_{xx}=\varepsilon_{yy}$, positive for tension. The free surface gives $\varepsilon_{zz}=-0.525\,e$, and the in-plane stress is $480\,e$~GPa. The crystal-field energy is $\Delta_1$; the spin-orbit energies are $\Delta_2>0$ and $\Delta_3\neq0$, taken as independent of strain. Strain shifts all levels by $\lambda=D_1\varepsilon_{zz}+2D_2e$ and changes $\Delta_1$ into $\Delta_1+\theta$, with $\theta=D_3\varepsilon_{zz}+D_4(\varepsilon_{xx}+\varepsilon_{yy})$. The $D_i$ are deformation potentials; $D_5$ belongs to in-plane shear, absent in the uniform film. For that film,
\begin{equation}
\theta=-ge,\quad g=2\left(D_3\frac{C_{13}}{C_{33}}-D_4\right),\quad x=\Delta_1-\Delta_2-ge .
\end{equation}
The three doublets are
\begin{equation}
\begin{aligned}
E_9&=\lambda+x+2\Delta_2,\\
E_{7\pm}&=\lambda+\tfrac x2\pm R,\qquad R=\sqrt{\tfrac{x^2}{4}+2\Delta_3^2}.
\end{aligned}
\label{eq:recap}
\end{equation}
$\Gamma_9$ is made of $X$ and $Y$ orbitals. The $\Gamma_7$ doublets, $E_{7\pm}$, mix $|{+1}{\downarrow}\rangle$ and $|0{\uparrow}\rangle=|Z{\uparrow}\rangle$. In that order the block is
\begin{equation}
H_{1/2}=\lambda+\begin{pmatrix}x&\sqrt2\,\Delta_3\\ \sqrt2\,\Delta_3&0\end{pmatrix}.
\label{eq:block}
\end{equation}
If $\Delta_2=\Delta_3$ and $\Delta_1+\theta=0$, $\Gamma_9$ and the upper $\Gamma_7$ coincide as a quartet of total angular momentum $J=\frac32$.

The rough GaN values are $\Delta_1=0.010$~eV, $\Delta_2=\Delta_3=0.00567$~eV, $D_3=8$~eV, $D_4=-4$~eV, and stiffnesses $C_{11}=390$, $C_{12}=145$, $C_{13}=105$, $C_{33}=400$~GPa. They give $g=12.2$~eV and, without strain, $x=0.0043$~eV and $E_9=0.0157$~eV, with $\Gamma_9$ on top and the mostly $Z$ doublet lowest. Tension lowers the $X$ and $Y$ orbitals relative to $Z$.

Q: Then the crystal-field split-off state, the $Z$ state below the others, simply rises to the top?

A: It does if spin-orbit coupling is switched off. With $\Delta_2=\Delta_3=0$, the $X,Y$ states lie at $\lambda+\Delta_1-ge$ and the $Z$ states at $\lambda$. They cross at $e=\Delta_1/g$, and beyond that the pure $Z$ state is highest.

With spin-orbit coupling, the lowest level does not make that journey. From (\ref{eq:recap}),
\begin{equation}
E_9-E_{7-}=2\Delta_2+\frac x2+R>2\Delta_2 ,
\label{eq:lower}
\end{equation}
because $R>|x|/2$. The lower $\Gamma_7$ doublet stays below $\Gamma_9$ at every strain.

Q: So the claim is false?

A: As a statement about the lowest level, yes. As a statement about orbital character, it can be rescued. Let the upper $\Gamma_7$ state be $a|{+1}{\downarrow}\rangle+b|Z{\uparrow}\rangle$, with $a^2+b^2=1$ and energy $w_+=x/2+R$ above $\lambda$. The second row of the block gives $\sqrt2\,\Delta_3a=w_+b$, so its $Z$ share is
\begin{equation}
Z_+=b^2=\frac{2\Delta_3^2}{w_+^2+2\Delta_3^2}.
\end{equation}
The product of the two roots $w_\pm=x/2\pm R$ is $w_+w_-=x^2/4-R^2=-2\Delta_3^2$. Replace $2\Delta_3^2$ by $-w_+w_-$ and cancel $w_+$:
\begin{equation}
Z_+=\frac{-w_-}{w_+-w_-}=\frac{R-x/2}{2R}
=\frac12\left(1-\frac{x}{\sqrt{x^2+8\Delta_3^2}}\right).
\label{eq:share}
\end{equation}
The lower doublet has the rest, $1-Z_+$. In unstrained GaN $Z_+=0.37$, so the lower doublet is mostly $Z$. Tension decreases $x$ and raises $Z_+$. The two become equal mixtures at $x=0$, which is
\begin{equation}
e=\frac{\Delta_1-\Delta_2}{g}=\frac{0.00433}{12.2}=0.00036 .
\end{equation}
The $\Gamma_7$ levels repel instead of crossing, and the $Z$ character passes from the lower one to the upper one.

Q: Does the upper one then overtake $\Gamma_9$? And could they cross back later?

A: Look at their separation and its slope. Since $dR/dx=x/(4R)$,
\begin{equation}
\begin{aligned}
G&=E_{7+}-E_9=R-\frac x2-2\Delta_2,\\
\frac{dG}{dx}&=\frac{x}{4R}-\frac12=-Z_+ .
\end{aligned}
\end{equation}
With $dx/de=-g$,
\begin{equation}
\frac{dG}{de}=gZ_+>0\qquad(g>0).
\label{eq:slope}
\end{equation}
The separation grows steadily with tension, so there can be no second crossing. At the crossing $G=0$, or $R=x/2+2\Delta_2$. Squaring gives
\begin{equation}
\frac{x^2}{4}+2\Delta_3^2=\frac{x^2}{4}+2\Delta_2x+4\Delta_2^2
\;\Rightarrow\;
x_c=\frac{\Delta_3^2}{\Delta_2}-2\Delta_2 .
\end{equation}
Squaring can introduce a false root, but here $x_c/2+2\Delta_2=\Delta_3^2/(2\Delta_2)+\Delta_2$ is positive, as $R$ must be. Inserting $x_c=\Delta_1-\Delta_2-ge_c$,
\begin{equation}
e_c=\frac1g\left(\Delta_1+\Delta_2-\frac{\Delta_3^2}{\Delta_2}\right).
\label{eq:ec}
\end{equation}
Within this model and for $g>0$, the upper $\Gamma_7$ doublet is the valence top when $e>e_c$, and $\Gamma_9$ is when $e<e_c$. Should $e_c$ come out negative, the unstrained crystal already has $\Gamma_7$ on top.

Q: What is that top state made of at the crossing?

A: There $R=\Delta_3^2/(2\Delta_2)+\Delta_2$ and $R-x_c/2=2\Delta_2$, so (\ref{eq:share}) gives
\begin{equation}
Z_+(e_c)=\frac{2\Delta_2}{2R}=\frac{2}{2+\Delta_3^2/\Delta_2^2}.
\end{equation}
For $\Delta_2=\Delta_3$ this is $2/3$, and $e_c=\Delta_1/g$, the same threshold as without spin-orbit coupling. At that strain the total crystal field vanishes, and $\Gamma_9$ and $\Gamma_7$ merge into the $J=\frac32$ quartet found earlier. For our values,
\begin{equation}
e_c=\frac{0.010}{12.2}=0.00082,
\end{equation}
a stress of 0.39~GPa.

I also solved for the crossing by diagonalizing the Hamiltonian for forty random parameter sets. They had $\Delta_1$ from 0.005 to 0.03~eV, $\Delta_2$ from 0.004 to 0.008~eV, $\Delta_3/\Delta_2$ from 0.8 to 1.2, $D_3$ from 5 to 9~eV and $D_4$ from $-5$ to $-3$~eV. Each crossing strain agreed with (\ref{eq:ec}).

Q: And far beyond the crossing?

A: Then $x$ is large and negative. Expanding the root,
\begin{equation}
E_{7+}-\lambda=\frac{|x|}{2}\left(\sqrt{1+\frac{8\Delta_3^2}{x^2}}-1\right)\approx\frac{2\Delta_3^2}{|x|},
\end{equation}
and $Z_+\to1$. The top doublet becomes the $Z$ state, with a small upward push from the states below. At $e=0.005$ its $Z$ share is 0.98. The other two doublets fall away together, and by (\ref{eq:lower}) their distance tends to $2\Delta_2$. Strong compression does the reverse: at $e=-0.002$, $\Gamma_9$ is highest and $Z_+$ is only 0.06.

Q: Work out a film for me.

A: Take GaN on silicon (111) with $e=0.0015$ at room temperature. GaN contracts more than silicon on cooling from growth, which leaves it in tension. The stress is $480\times0.0015=0.72$~GPa. Measured from $\lambda$,
\begin{equation}
\begin{aligned}
\theta&=-12.2\times0.0015=-0.0183~\text{eV},\\
x&=0.0043-0.0183=-0.0140~\text{eV},\\
R&=\sqrt{(0.0070)^2+2(0.00567)^2}=0.0106~\text{eV},\\
E_{7+}&=-0.0070+0.0106=0.0036~\text{eV},\\
E_9&=0.0157-0.0183=-0.0026~\text{eV}.
\end{aligned}
\end{equation}
With unrounded values $G=0.0063$~eV. The $\Gamma_7$ doublet is on top, with a $Z$ share of 0.83. The common shift, $\lambda=0.017$~eV for $D_1=-4$ and $D_2=4.5$~eV, does not affect the order.

Q: Six millielectronvolts is not much. How firm is the sign?

A: Not very. The crystal-field energy is one weak point. If $\Delta_1$ is doubled to 0.020~eV and all else is held fixed, $e_c$ becomes 0.0016. The film then falls just short of it, with $\Gamma_9$ on top by 1~meV. The deformation potentials are another: $D_3=5.5$ and $D_4=-3$~eV move $e_c$ to 0.0011 and cut $G$ to about 2~meV. The existence of a threshold is firmer than its value.

Q: Power devices run hot, too.

A: Heating removes some of the tension. With a rough expansion difference of $3\times10^{-6}$ per kelvin, going from 300 to 423~K lowers $e$ to $0.0015-0.00037=0.0011$. With the other parameters held fixed, $G$ drops to 0.0027~eV. That expansion difference is on the high side for this temperature range; $2\times10^{-6}$ per kelvin would leave $G$ near 0.004~eV. Since $kT$ is 0.026~eV at 300~K and 0.036~eV at 423~K, holes occupy all three doublets.

For a dilute hole gas in parabolic bands, the share of the top doublet is
\begin{equation}
f=\frac{W_+}{W_++W_9e^{-(E_{7+}-E_9)/kT}+W_-e^{-(E_{7+}-E_{7-})/kT}} .
\end{equation}
The weight is $W\propto(m_cm_p^2)^{1/2}$, where $m_c$ is the mass along $c$ and $m_p$ the mass in the plane. Equal masses give $f=0.45$ at 300~K and 0.40 at 423~K. Now take rough masses for pure orbitals: $m_c=0.15$, $m_p=2$ for a $Z$-like hole, and $m_c=2$, $m_p=0.3$ for the other two doublets. Then $f$ is 0.60 and 0.54. These shares are rough. The top two doublets are closer together than $kT$, so the bands mix and are not parabolic over the energies the holes occupy, and the mass-weighted figures overstate the $Z$-like share, because one of the $X,Y$ bands is heavy in the plane. Summing over the six coupled bands at finite $\mathbf k$, with typical band parameters, gives the two top zone-centre states a weight of about 0.35 to 0.45 at these temperatures. The highest band, whose character changes with $\mathbf k$, holds a little over 0.6. Being the valence top does not mean holding nearly all the holes.

Q: GaN on silicon is full of dislocations. Do they not scramble a 6~meV separation?

A: Consider one edge dislocation running along $c$, with Burgers vector $b=0.32$~nm along $x$. For a rough density of $10^9$~cm$^{-2}$, half the mean spacing is $r=158$~nm. A hexagonal crystal is elastically isotropic in its basal plane, with an effective Poisson ratio $\nu=C_{12}/(C_{11}+C_{12})=0.27$. The isotropic edge solution then applies:
\begin{equation}
\begin{aligned}
u_x&=\frac b{2\pi}\left[\varphi+\frac{xy}{2(1-\nu)r^2}\right],\\
u_y&=-\frac b{2\pi}\,\frac{(1-2\nu)\ln r^2+(x^2-y^2)/r^2}{4(1-\nu)} .
\end{aligned}
\end{equation}
In these two lines and the next equation, $x$ and $y$ are positions. Differentiating,
\begin{equation}
\begin{aligned}
\frac{2\pi}b\,\partial_xu_x&=-\frac y{r^2}+\frac{1}{2(1-\nu)}\left(\frac y{r^2}-\frac{2x^2y}{r^4}\right),\\
\frac{2\pi}b\,\partial_yu_y&=-\frac{(1-2\nu)y}{2(1-\nu)r^2}+\frac{x^2y}{(1-\nu)r^4}.
\end{aligned}
\end{equation}
The $x^2y$ terms cancel in the sum, which leaves
\begin{equation}
\varepsilon_{xx}+\varepsilon_{yy}=-\frac{(1-2\nu)\,b\sin\varphi}{2\pi(1-\nu)\,r}.
\end{equation}
Its amplitude is $2.0\times10^{-4}$. Well inside the film, away from its free surface, the line leaves $\varepsilon_{zz}$ unchanged, so $\theta$ varies by $|D_4|\times2.0\times10^{-4}=0.8$~meV either way, and $G$ by $Z_+$ times that, 0.7~meV. The in-plane shear changes $m$ by 2. It has no element within a doublet and enters in second order. Diagonalizing all six states around the circle, shear included with $D_5=-4$~eV, gives a top separation between 5.6 and 7.0~meV, in line with the estimate. The order survives there. Closer to the line the strain grows as $1/r$. With these parameters, within about 35 to 40~nm of a single line the top state is mostly $X,Y$ in some directions, and the uniform-film result fails. The summed strain of many lines is not treated here.

Q: Then what is the largest thing you have left out?

A: Of the effects estimated here, confinement, if the holes sit at an interface. Let a force $F$ press a hole of mass $m_c$ against a hard wall at $z=0$:
\begin{equation}
-\frac1{2m_c}\psi''+Fz\,\psi=E\psi .
\end{equation}
With $z=\ell s$ and $\ell=(2m_cF)^{-1/3}$ this becomes $-\psi''+s\psi=\eta\psi$, where $E=\eta F\ell$. The decaying solution is the Airy function $\mathrm{Ai}(s-\eta)$. It vanishes at the wall first for $\eta=2.338$, so
\begin{equation}
E=2.338\left(\frac{F^2}{2m_c}\right)^{1/3}.
\end{equation}
At 1~MV/cm, the masses above give 0.319~eV for the $Z$-like hole and 0.135~eV for the other, a difference of 0.184~eV. Confinement energy counts downwards on the electron scale, so the light $Z$-like hole loses by 0.18~eV, far more than strain gives it. The difference scales as $F^{2/3}$. It equals $G$ already at
\begin{equation}
F=\left(\frac{0.0063}{0.184}\right)^{3/2}~\text{MV/cm}\approx0.006~\text{MV/cm}.
\end{equation}
This treats the two kinds of hole as unmixed, so it is an estimate of scale; keeping the mixing moves the field to about 0.008~MV/cm. The hard wall also overstates the difference at high field: at 1~MV/cm, barriers of 0.3 and 0.7~eV give 0.11 and 0.14~eV.

Q: Where does that leave the result for a real wafer?

A: It describes bulk-like, nearly field-free GaN. That requires the polarization charges to be screened: unscreened, the piezoelectric polarization of this strain alone would give a field of about 0.2~MV/cm. A tension of 0.72~GPa is high for a thick layer on silicon, which may crack under it. Device buffers are commonly grown with built-in compression to offset the cooling stress, and a film left below about 0.4~GPa would keep $\Gamma_9$ on top for the parameters used here. Of the assumptions tested here, the absence of a field is the one whose failure matters most: at 1~MV/cm, the 6~meV advantage of the $Z$-like state turns into a deficit of 0.1 to 0.2~eV, depending on the barrier height, for holes at an interface. The level table and the sizes of these corrections are in the numerical output below.

\section*{Values computed for the example and the checks}
\begin{verbatim}
INPUTS (rough typical values)
d1 = 0.0100 eV, d2 = d3 = 0.00567 eV
D1 = -4.0, D2 = 4.5, D3 = 8.0 eV
D4 = -4.0, D5 = -4.0, D6 = -5.5 eV
C11 = 390, C12 = 145, C13 = 105, C33 = 400 GPa
film strain e = 0.0015
SYMMETRY AND ELASTICITY
operators allowed by symmetry: 4
ezz/e = -0.5250; film ezz = -0.000788
biaxial modulus = 479.9 GPa
film stress = 0.720 GPa
SPECIAL STRAINS
g = 12.200 eV
Z share of upper G7 reaches 1/2 at e = 0.000355
critical strain ec = 0.000820
stress at ec = 0.393 GPa
LEVELS less common shift (eV): e, E9, E7+, E7-, Z share of E7+
-0.002000   0.04007   0.03082  -0.00208  0.0633
 0.000000   0.01567   0.01047  -0.00613  0.3695
 0.000820   0.00567   0.00567  -0.01133  0.6667
 0.001500  -0.00263   0.00365  -0.01761  0.8285
 0.005000  -0.04533   0.00111  -0.05778  0.9811
FILM
common shift lam = 0.01665 eV
theta = -0.01830 eV
x = -0.01397 eV
E7+ - E9 = 0.00628 eV; E7+ - E7- = 0.02126 eV
NEGLECTED EFFECTS
d1 doubled to 0.020 eV: ec = 0.001639
  E7+ - E9 in the film = -0.00109 eV
kT = 0.0259 eV at 300 K, 0.0365 eV at 423 K
expansion difference GaN - Si = 3.0e-06 per K
strain at 423 K = 0.001131; E7+ - E9 = 0.00271 eV
masses of Z-like hole: c axis 0.15, in plane 2.0 m0
masses of XY-like hole: c axis 2.0, in plane 0.3 m0
share of holes in top doublet (equal masses, anisotropic masses):
  300 K: 0.450, 0.599
  423 K: 0.395, 0.544
dislocations: 1e+09 per cm2, Burgers 0.32 nm
  half mean spacing = 158.1 nm; in-plane Poisson 0.271
  top gap there: 0.00561 to 0.00695 eV
  Z share there: 0.808 to 0.839
interface field = 1.0 MV/cm; confinement energies:
  Z-like 0.319 eV, XY-like 0.135 eV
  field that cancels E7+ - E9: 0.00628 MV/cm
\end{verbatim}
